# Who feeds the step from above? Office hours on step meandering

**Student:** The Bales–Zangwill result has two parts. An isolated step meanders when $(F-F_{eq})/F_{eq}>2\Gamma/x_s$, and a train of steps meanders with wavelength $\lambda_m=4\pi\sqrt{Dc_{eq}\Gamma/(Fl)}$. Both assume that a step takes adatoms from its lower terrace and none from above. Why should I accept that on a low-miscut surface, where the terraces are wide?

**Lecturer:** Let's drop it and see. First the conventions. $F$ is the number of adatoms arriving per area and time, $D$ their diffusivity, $\Omega$ the area per site and $l$ the terrace width. The surface descends towards $+z$, so steps advance towards $+z$. A step lies at $z=h(x,t)$, with curvature $\kappa=-h_{xx}$, positive where it bulges onto the lower terrace. The adatom density in equilibrium with it is $c_{eq}(1+\Gamma\kappa)$, with $\Gamma=\Omega\tilde\beta/k_BT$ and $\tilde\beta$ the step stiffness.

**Student:** And the premises you are keeping?

**Lecturer:** One adatom species, identical steps, small $h$, and a density that follows the steps quasi-statically with $\Omega c\ll1$. Attachment from below is fast, so $c$ takes its equilibrium value there. For the train I also leave out desorption and let all steps meander in phase.

**Student:** So where does the one-sided assumption enter?

**Lecturer:** In one boundary condition, at the far end of the terrace, $z=l+h$. Adatoms there descend over the edge at a finite rate:

$$-D\,\partial_z c=K\,[c-c_{eq}(1+\Gamma\kappa)].$$

The one-sided model sets $K=0$. I keep $K$ and define the length $d=D/K$. One-sided feeding is then the limit $d\to\infty$.

**Student:** A large barrier gives a large $d$. Then I can forget the correction.

**Lecturer:** Large compared with what? Solve the straight step first. From $Dc''+F=0$ and $c(0)=c_{eq}$,

$$c_0=c_{eq}+\frac FD\left(az-\frac{z^2}{2}\right),\qquad a=\frac{l(l+2d)}{2(l+d)},$$

where $a$ follows from the condition at $z=l$. The step receives $Fa$ per length from below and $F(l-a)$ from above. For $d\to\infty$, $a=l$. For $d\to0$, $a=l/2$, and the two sides contribute equally. The comparison is between $d$ and $l$.

**Student:** That is the straight step. The instability needs the perturbed one.

**Lecturer:** Take $h\propto e^{iqx+\omega t}$ and add $c_1=h\,(A\cosh qz+B\sinh qz)$ to the density. Write $C=\cosh ql$ and $S=\sinh ql$. The condition at $z=h$, to first order, gives

$$A=c_{eq}\Gamma q^2-\frac{Fa}{D}.$$

The condition at $z=l+h$ gives

$$B=\frac{(F/D)(d+l-a)+c_{eq}\Gamma q^2-A(qdS+C)}{S+qdC}.$$

**Student:** And the velocity now has two contributions.

**Lecturer:** Yes: $\Omega D\,\partial_zc$ on the lower side minus $\Omega D\,\partial_zc$ on the upper side. Because the steps move in phase, the upper side of a step looks like $z=l+h$ in our solution. The contributions of $c_0''$ cancel, leaving $\omega=\Omega Dq\,[B-AS-BC]$. Insert $A$ and $B$ and use $C^2-S^2=1$:

$$\omega=\Omega q\,\frac{(Fa-Dc_{eq}\Gamma q^2)\,[qdS+2(C-1)]-F(l+d)(C-1)}{S+qdC}.$$

**Student:** I'd like to see the textbook result come out of that.

**Lecturer:** Expand for small $ql$, keeping the $q^2$ term in $F$ and the $q^4$ term in $\Gamma$. The dropped $q^4$ term in $F$ is of order $\Omega Fl^4q^4$, so the premise is $Fl^3\ll Dc_{eq}\Gamma$. The bracket becomes $q^2l(l+d)$, the denominator becomes $q(l+d)$, and $C-1$ becomes $q^2l^2/2$. Hence

$$\omega=\Omega Fl\left(a-\frac l2\right)q^2-\Omega Dc_{eq}\Gamma l\,q^4
=\frac{\Omega Fl^2}{2}\,\frac{d}{l+d}\,q^2-\Omega Dc_{eq}\Gamma l\,q^4.$$

For $d\to\infty$ this is the one-sided dispersion relation. Dropping the assumption leaves the smoothing term alone and weakens the driving term by $d/(l+d)$.

**Student:** Why a difference, $a-l/2$? More material reaches the step in total, so I expected more growth of the meander.

**Lecturer:** The total is $Fl$ for every $d$. Write $a-l/2=\tfrac12[a-(l-a)]$: the drive is half the difference between the width collected from below and the width collected from above. Feeding from above subtracts.

**Student:** Then the wavelength must grow.

**Lecturer:** Setting $d\omega/dq=0$ gives $q_m^2=Fld/[4Dc_{eq}\Gamma(l+d)]$, so

$$\lambda=4\pi\sqrt{\frac{Dc_{eq}\Gamma}{F}\left(\frac1l+\frac1d\right)}=\lambda_m\sqrt{1+\frac ld}=\lambda_m\left(1+\frac{l}{2d}+\dots\right).$$

The first correction is the fraction $l/2d$. The largest growth rate changes more:

$$\omega_{max}=\frac{\Omega F^2l^3}{16Dc_{eq}\Gamma}\left(1+\frac ld\right)^{-2}.$$

**Student:** Good. Now numbers, for a GaN surface at low miscut.

**Lecturer:** For a model surface of that kind, with assumed parameters. The temperature is 1000 K and the growth rate 0.2 layers per second. I assume a step height of 0.26 nm, $\Omega=$ 0.09 nm², $\tilde\beta=$ 0.3 eV/nm, $D=$ 10⁹ nm²/s and $c_{eq}=$ 0.02 nm⁻². This gives $\Gamma=$ 0.313 nm and $F=$ 2.22 nm⁻² s⁻¹.

**Student:** You haven't given me $d$, and that is the whole argument.

**Lecturer:** Let the descent need an extra barrier $E$ compared with a terrace hop of length $b$, with the same prefactor. Then $K=(D/b)\,e^{-E/k_BT}$ and

$$d=b\,e^{E/k_BT}.$$

With assumed values $b=$ 0.3 nm and $E=$ 0.6 eV, $d=$ 317 nm. The terrace width is the step height divided by the tangent of the miscut angle.

| Miscut (°) | $l$ (nm) | $l/d$ | One-sided $\lambda_m$ (μm) | $\lambda$ with finite $d$ (μm) | Maximum of the full $\omega(q)$ (μm) |
|---|---|---|---|---|---|
| 0.4 | 37.2 | 0.118 | 3.46 | 3.66 | 3.66 |
| 0.2 | 74.5 | 0.235 | 2.45 | 2.72 | 2.72 |
| 0.1 | 149 | 0.470 | 1.73 | 2.10 | 2.09 |

**Student:** What is the last column for?

**Lecturer:** It checks the expansion in $ql$. In the bottom row $Fl^3/(Dc_{eq}\Gamma)$ is 1.17, so the premise $Fl^3\ll Dc_{eq}\Gamma$ isn't met there. I therefore located the maximum of the unexpanded $\omega(q)$. In all three rows it agrees with the short formula to within 2 percent.

**Student:** So at 0.2° the correction is?

**Lecturer:** The wavelength rises by 11.1 percent. The first-order term $l/2d$ alone gives 11.8 percent. The time for the fastest meander to grow by a factor $e$, from the expression for $\omega_{max}$, goes from 546 s to 833 s.

**Student:** A wavelength shift of that size could be absorbed by adjusting $\tilde\beta$. How would I tell the two apart?

**Lecturer:** By varying the miscut at fixed $F$ and $T$. Changing $\tilde\beta$ multiplies $\lambda$ by the same factor at every $l$. Finite $d$ changes the slope:

$$\frac{d\ln\lambda}{d\ln l}=-\frac12\,\frac{d}{l+d}.$$

The one-sided value is $-1/2$. In the model at 0.1° the slope is −0.340.

**Student:** And if your barrier is wrong by a tenth of an electronvolt?

**Lecturer:** With $E=$ 0.5 eV, again assumed, $d$ drops to 99.3 nm, and the wavelength at 0.2° rises by 32.3 percent over the one-sided value. The barrier sits in an exponent, so the size of the correction is only as well known as $E$.

**Student:** We've been talking about the train. Does the isolated-step threshold survive?

**Lecturer:** Its form does. Now desorption must stay, with lifetime $\tau$, $x_s=\sqrt{D\tau}$ and $F_{eq}=c_{eq}/\tau$. Let $\Delta=F\tau-c_{eq}$. The straight-step densities are

$$c=F\tau-\Delta e^{-z/x_s}\ (z>0),\qquad c=F\tau-\frac{\Delta x_s}{x_s+d}\,e^{z/x_s}\ (z<0).$$

The perturbations decay as $e^{-\Lambda|z|}$ with $\Lambda^2=q^2+\Lambda_0^2$ and $\Lambda_0=1/x_s$. The same two boundary conditions fix their amplitudes, per unit $h$, as

$$A_{low}=c_{eq}\Gamma q^2-\frac{\Delta}{x_s},\qquad A_{up}=\frac{c_{eq}\Gamma q^2+\Delta/x_s}{1+d\Lambda}.$$

Adding both fluxes,

$$\frac{\omega}{\Omega D}=\frac{\Delta}{x_s}\left[\frac{d\Lambda^2}{1+d\Lambda}-\frac{d\Lambda_0^2}{1+d\Lambda_0}\right]-c_{eq}\Gamma q^2\,\frac{\Lambda(2+d\Lambda)}{1+d\Lambda}.$$

**Student:** Which $q$ goes unstable first? You can't just assume it is the smallest.

**Lecturer:** Divide $\omega>0$ by the positive factor multiplying $c_{eq}\Gamma$. The condition becomes

$$\frac{\Delta}{x_s}\,\frac{d}{(1+d\Lambda_0)(2+d\Lambda)}\left[\frac1\Lambda+\frac{d\Lambda_0}{\Lambda+\Lambda_0}\right]>c_{eq}\Gamma.$$

For $\Delta>0$ the left side falls as $\Lambda$ rises, so long waves go first. At $\Lambda\to\Lambda_0$, with $\Delta/c_{eq}=(F-F_{eq})/F_{eq}$,

$$\frac{F-F_{eq}}{F_{eq}}>2\Gamma\left(\frac1{x_s}+\frac1d\right)=\frac{2\Gamma}{x_s}\left(1+\frac{x_s}{d}\right).$$

**Student:** The same structure, with $x_s$ in place of $l$. But $x_s$ can be much longer than a terrace.

**Lecturer:** That is where your objection bites. Assume $x_s=$ 20000 nm for the model surface. The one-sided threshold is 3.13 × 10⁻⁵; with finite $d$ it is 0.00201, larger by a factor of 64.1. Here the "correction" dominates the result.

**Student:** Then does the step stop meandering?

**Lecturer:** Not at this flux. The model's $(F-F_{eq})/F_{eq}$ is 43.4, still above the corrected threshold.

**Student:** So I can't call a barrier "strong" and move on.

**Lecturer:** You can't, because strength is relative to a collection length. For the train that length is $l$, and lowering the miscut increases it. For the isolated step it is $x_s$. One-sided feeding requires $d\gg l$ in the first case and $d\gg x_s$ in the second. On this model surface at 0.2°, the barrier that changes the wavelength by 11.1 percent misses the second requirement altogether.